# Flux Formula for Cumulative Reaction Probability and Its Absorbing-Boundary Form: a numerical check

```python
# Cumulative reaction probability N(E) = sum |S_pr|^2, atomic units, hbar = 1.
# Under test:
#  (A) N = (1/2)(2 pi)^2 tr[F delta(E-H) F delta(E-H)], F = i[H,h], h = step(x-s), any s.
#  (B) with G = (E-H+i eps)^-1, delta_eps = i(G-G^+)/(2 pi), [eps,h] = 0, eps_p = h eps,
#      eps_r = (1-h) eps: the same trace equals N_eps = 4 tr[G^+ eps_p G eps_r] exactly.
#  (C) one channel, absorber reflection amplitude rho on both sides of a symmetric barrier:
#      N_eps = |t|^2 (1-|rho|^2)^2 / |(1-r rho)^2 - t^2 rho^2|^2, error about 4 Re(r rho).
#  Eckart barrier V0 sech^2(x/a): N = sinh^2(pi k a)/(sinh^2(pi k a)+cosh^2(pi lam)),
#      lam = sqrt(8 m V0 a^2 - 1)/2, with Gamma-function amplitudes t and r.
# Absorber: eps = eta ((|x|-x0)/length)^4 for |x| > x0, hard walls at |x| = x0+length.
import numpy as np
import mpmath as mp
import sympy as sp
from scipy.integrate import solve_ivp, quad
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
m, V0, a = 1000.0, 0.015, 0.75
x0, length, eta, dx = 6.0, 12.0, 0.02, 0.1
lam = 0.5*np.sqrt(8*m*V0*a*a - 1)
dag = lambda A: A.conj().T
eckart = lambda x: np.array([[V0/np.cosh(x/a)**2]])
one = np.array([0.0])

def n_closed(E):
    sh = np.sinh(np.pi*np.sqrt(2*m*E)*a)**2
    return sh/(sh + np.cosh(np.pi*lam)**2)

def gamma_amplitudes(E):
    ik, sg, g = 1j*mp.sqrt(2*m*E)*a, mp.mpc(-0.5, lam), mp.gamma
    t = g(-ik-sg)*g(1-ik+sg)/(g(1-ik)*g(-ik))
    return complex(t), complex(t*g(1-ik)*g(ik)/(g(1+sg)*g(-sg)))

def scattering(Vmat, thr, E, L=8.0):
    """S matrix (reactant channels first) and energy-normalised states by ODE integration."""
    nch = len(thr)
    k = np.sqrt((2*m*(E-thr)).astype(complex))
    opn = [j for j in range(nch) if E > thr[j]]
    no = len(opn)
    def rhs(x, y):
        W = y.reshape(2*nch, -1)
        return np.vstack([W[nch:], 2*m*(Vmat(x)+np.diag(thr-E)) @ W[:nch]]).ravel()
    sol = {}
    for side in (-1, 1):
        W = np.zeros((2*nch, nch+no), complex)
        for j in range(nch):                      # outgoing or decaying
            W[j, j] = np.exp(1j*k[j]*L)/np.sqrt(abs(k[j]))
            W[nch+j, j] = side*1j*k[j]*W[j, j]
        for c, j in enumerate(opn):               # incoming
            W[j, nch+c] = np.exp(-1j*k[j]*L)/np.sqrt(abs(k[j]))
            W[nch+j, nch+c] = -side*1j*k[j]*W[j, nch+c]
        sol[side] = solve_ivp(rhs, (side*L, 0.0), W.ravel(), method="DOP853",
                              rtol=1e-11, atol=1e-13, dense_output=True)
    WL, WR = (sol[s].y[:, -1].reshape(2*nch, -1) for s in (-1, 1))
    c = np.linalg.solve(np.hstack([WL[:, :nch], -WR[:, :nch]]),
                        np.hstack([-WL[:, nch:], WR[:, nch:]]))
    S = c[opn + [nch+j for j in opn]]
    def psi(x):
        left = x < 0
        W = sol[-1 if left else 1].sol(x).reshape(2*nch, -1)
        out = W[:, :nch] @ (c[:nch] if left else c[nch:])
        out[:, (slice(0, no) if left else slice(no, None))] += W[:, nch:]
        out = out*np.sqrt(m/(2*np.pi))
        return out[:nch], out[nch:]
    return S, no, psi

def flux_matrix(psi, s):
    Y, D = psi(s)
    return (dag(Y) @ D - dag(D) @ Y)/(2j*m)

def check_flux_formula(S, no, psi):
    P = np.diag([0.0]*no + [1.0]*no)
    N = np.sum(abs(S[no:, :no])**2)
    p = np.sort(np.linalg.svd(S[no:, :no], compute_uv=False)**2)
    assert np.allclose(dag(S) @ S, np.eye(2*no), atol=1e-7)
    for s in (-2.0, -0.3, 0.0, 0.7, 5.0):
        D = 2*np.pi*flux_matrix(psi, s)
        assert np.allclose(D, dag(S) @ P @ S - P, atol=1e-7)
        assert abs(0.5*np.sum(abs(D)**2)/N - 1) < 1e-6
        w = np.linalg.eigvalsh(D)
        assert np.allclose(w, np.r_[-np.sqrt(p[::-1]), np.sqrt(p)], atol=1e-7)
    return N, p, 0.5*np.sum(abs(2*np.pi*flux_matrix(psi, 0.7))**2)

def dvr(Vmat, thr, on, ln, h):
    X = on + ln
    n = int(round(2*X/h)) - 1
    j = np.arange(1, n+1)
    x = -X + j*2*X/(n+1)
    U = np.sqrt(2/(n+1))*np.sin(np.pi*np.outer(j, j)/(n+1))
    T = (U*((np.pi*j/(2*X))**2/(2*m))) @ U.T
    nch = len(thr)
    H = np.kron(np.eye(nch), T)
    Vx = np.array([Vmat(xi) + np.diag(thr) for xi in x])
    for p in range(nch):
        for q in range(nch):
            H[p*n:(p+1)*n, q*n:(q+1)*n] += np.diag(Vx[:, p, q])
    xs = np.tile(x, nch)
    return xs, H, eta*(np.clip(abs(xs)-on, 0, None)/ln)**4

green = lambda H, eps, E: np.linalg.inv(np.diag(E + 1j*eps) - H)
n_abc = lambda G, eps, hv: 4*(hv*eps) @ abs(G)**2 @ ((1-hv)*eps)

def n_flux_trace(H, G, hv):
    FD = (1j*H*(hv[None, :]-hv[:, None])) @ (1j*(G-dag(G))/(2*np.pi))
    return 2*np.pi**2*np.sum(FD*FD.T).real

def eigen_probabilities(G, eps, x):
    B = 2*np.sqrt(eps)[:, None]*G*np.sqrt(eps)[None, :]
    return np.linalg.svd(B[np.ix_(x > 0, x < 0)], compute_uv=False)**2

def absorber_reflection(E, on, ln):
    k = np.sqrt(2*m*E)
    ep = lambda x: eta*((x-on)/ln)**4
    f = lambda x, y: [y[1], -2*m*(E+1j*ep(x))*y[0], -2*ep(x)*abs(y[0])**2]
    u, du, absorbed = solve_ivp(f, (on+ln, on), [0j, 1+0j, 0j], method="DOP853",
                                rtol=1e-11, atol=1e-13).y[:, -1]
    A, B = (u+du/(1j*k))/2*np.exp(-1j*k*on), (u-du/(1j*k))/2*np.exp(1j*k*on)
    assert abs(absorbed.real/(k/m*(abs(A)**2-abs(B)**2)) - 1) < 1e-7
    return B/A

# i[H,h] between wave packets equals the current at the surface
z = sp.symbols("z", real=True)
fb = sp.exp(-(z-0.4)**2 - 1.3*sp.I*z)             # conjugated bra
fk = sp.exp(-0.7*(z+0.2)**2 + 2.1*sp.I*z)
Hop = lambda f: -sp.diff(f, z, 2)/(2*m) + V0/sp.cosh(z/a)**2*f
integrand = sp.lambdify(z, sp.I*(Hop(fb)*fk - fb*Hop(fk)), "numpy")
current = complex(((fb*sp.diff(fk, z) - sp.diff(fb, z)*fk)/(2*sp.I*m)).subs(z, 0.3).evalf())
by_quad = sum(w*quad(lambda y: (integrand(y)/w).real, 0.3, 12, epsabs=1e-14)[0] for w in (1, 1j))
assert abs(by_quad/current - 1) < 1e-8

# operator algebra on random complex matrices
rng = np.random.default_rng(1)
cm = lambda n: rng.normal(size=(n, n)) + 1j*rng.normal(size=(n, n))
A = cm(9); Hr = A + dag(A); hr = np.diag([0.0]*4 + [1.0]*5); Ir = np.eye(9)
A = 0.4*cm(9); full = A @ dag(A)
for commuting in (True, False):
    er, ep = (Ir-hr) @ full @ (Ir-hr), hr @ full @ hr
    e = er + ep if commuting else full
    Gi = 0.3*Ir - Hr + 1j*e
    G = np.linalg.inv(Gi); C = Hr @ hr - hr @ Hr
    Fd = 1j*C @ (1j*(G-dag(G))/(2*np.pi))
    lhs, rhs_ = 2*np.pi**2*np.trace(Fd @ Fd), 4*np.trace(dag(G) @ ep @ G @ er)
    if not commuting:
        assert abs(lhs-rhs_) > 1e-3
        rand_bad = (lhs.real, rhs_.real)
        continue
    rand_good = (lhs.real, rhs_.real)
    assert abs(lhs-rhs_) < 1e-10 and abs(rhs_-4*np.trace(G @ ep @ dag(G) @ er)) < 1e-10
    assert np.allclose(G-dag(G), -2j*G @ e @ dag(G)) and np.allclose(G-dag(G), -2j*dag(G) @ e @ G)
    cgcg = np.trace(C @ G @ C @ G)
    assert abs(cgcg - (2*np.trace(hr)-2*np.trace(hr @ Gi @ hr @ G))) < 1e-10 and abs(cgcg) > 1e-2
    assert abs(lhs - (cgcg.real - np.trace(C @ dag(G) @ C @ G))) < 1e-10
    assert np.allclose(dag(G) @ C @ G, dag(G) @ hr - hr @ G - 2j*dag(G) @ ep @ G)
    assert np.allclose(G @ C @ dag(G), G @ hr - hr @ dag(G) + 2j*G @ ep @ dag(G))
    w, v = np.linalg.eigh(e); re = (v*np.sqrt(np.clip(w, 0, None))) @ dag(v)
    Se = Ir - 2j*re @ G @ re
    assert np.allclose(dag(Se) @ Se, Ir) and abs(np.sum(abs(Se[4:, :4])**2) - rhs_) < 1e-10
print("random 9x9, [eps,h]=0 : flux trace %.8f, 4tr %.8f" % rand_good)
print("random 9x9, [eps,h]!=0: flux trace %.8f, 4tr %.8f" % rand_bad)

print(f"m = {m:.0f} me, a = {a} bohr, V0 = {V0} Eh = {V0*EV:.4f} eV")
print(f"2 m V0 a^2 = {2*m*V0*a*a:.4f}, lambda = {lam:.6f}")
x, H, eps = dvr(eckart, one, x0, length, dx)
hv = (x > 0.05).astype(float)
print(f"absorber: x0 = {x0} bohr, length = {length} bohr, eta = {eta} Eh")
print(f"grid: dx = {dx} bohr, points = {len(x)}, V(x0) = {eckart(x0)[0,0]:.2e} Eh")
for E in (0.005, 0.010, 0.015, 0.020):
    k = np.sqrt(2*m*E); t, r = gamma_amplitudes(E); N = n_closed(E)
    S, no, psi = scattering(eckart, one, E)
    assert np.allclose(S, [[r, t], [t, r]], atol=1e-6) and abs(abs(t)**2/N - 1) < 1e-10
    NS, p, Nflux = check_flux_formula(S, no, psi)
    assert abs(NS/N - 1) < 1e-6 and abs(Nflux/N - 1) < 1e-6
    ik, sg, y = 1j*k*a, mp.mpc(-0.5, lam), 0.3/a
    hyp = t*mp.power(2, ik)*mp.power(mp.sech(y)**2, -ik/2)*mp.hyp2f1(-ik-sg, 1-ik+sg, 1-ik, (1-mp.tanh(y))/2)
    assert abs(psi(0.3)[0][0, 0]/np.sqrt(m/(2*np.pi*k))/complex(hyp) - 1) < 1e-6
    G = green(H, eps, E); Ne = n_abc(G, eps, hv)
    assert abs(Ne/N - 1) < 2e-5
    for s in (-1.95, 0.05, 3.05):
        assert abs(n_flux_trace(H, G, (x > s).astype(float))/Ne - 1) < 1e-7
    idx = np.where(abs(x) < 3.01)[0][::3]
    Y = np.array([psi(xi)[0][0] for xi in x[idx]])
    kernel = Y @ dag(Y)
    assert np.max(abs(-G.imag[np.ix_(idx, idx)]/(np.pi*dx) - kernel)) < 2e-5*np.max(abs(kernel))
    pe = eigen_probabilities(G, eps, x)
    assert abs(pe[0]/N - 1) < 2e-5 and pe[1] < 1e-8
    rho = absorber_reflection(E, x0, length)
    print(f"E = {E:.3f} Eh = {E*EV:.4f} eV: k = {k:.5f} 1/bohr, ka = {k*a:.5f}")
    print(f"  N closed form {N:.7e}, |S_pr|^2 ODE {NS:.7e}")
    print(f"  N flux matrix {Nflux:.7e}, N_eps DVR {Ne:.7e}")
    print(f"  N_eps/N-1 = {Ne/N-1:.1e}, |rho| = {abs(rho):.1e}, 2nd eigenvalue {pe[1]:.0e}")
    if E == 0.010:
        keep = (t, r, N, G, Ne, 2*np.pi*flux_matrix(psi, 0.7))

E = 0.010
t, r, N, G, Ne, D = keep
print(f"details at E = {E} Eh")
print(f"  t = {t:.6f}, r = {r:.6f}")
print(f"  2pi F: F11 = {D[0,0].real:.6f}, F22 = {D[1,1].real:.6f}, F12 = {D[0,1]:.6f}")
print("  eigenvalues of 2pi F: %.6f, %.6f" % tuple(np.linalg.eigvalsh(D)))
C = H*(hv[None, :]-hv[:, None])
t1, t2 = np.trace(C @ G @ C @ G).real, np.trace(C @ dag(G) @ C @ G).real
assert abs(t1 - t2 - Ne) < 1e-8
print(f"  s = 0.05 bohr: Re tr CGCG = {t1:.7f}, tr CG+CG = {t2:.7f}")
hin = (x > 10.05).astype(float)
Nin = n_flux_trace(H, G, hin)
assert abs(Nin/n_abc(G, eps, hin) - 1) < 1e-7 and Nin > 2*N
print(f"  surface inside absorber, s = 10.05 bohr: trace = {Nin:.6f}")

print("short absorber: length 2 bohr, dx = 0.05 bohr, same eta")
errors = []
for on in 6.0 + 0.1*np.arange(7):
    xb, Hb, eb = dvr(eckart, one, on, 2.0, 0.05)
    Nb = n_abc(green(Hb, eb, E), eb, (xb > 0.025).astype(float))
    rho = absorber_reflection(E, on, 2.0)
    Nf = abs(t)**2*(1-abs(rho)**2)**2/abs((1-r*rho)**2 - t*t*rho*rho)**2
    assert abs(Nb/Nf - 1) < 1e-4
    assert abs(Nb/N - 1 - 4*(r*rho).real) < 15*abs(rho)**2
    errors.append(abs(Nb/N - 1))
    print(f"  x0 {on:.1f}: N_eps {Nb:.6f}, formula {Nf:.6f}, err {Nb/N-1:+.4f}, 4Re(r rho) {4*(r*rho).real:+.4f}")
assert max(errors) > 2.5*abs(rho)
print(f"  |rho| = {abs(rho):.5f}, |rho|^2 = {abs(rho)**2:.6f}, largest |err| = {max(errors):.4f}")

gap, Wc, shift = 0.012, 0.004, 0.5
two = np.array([0.0, gap])
coupled = lambda y: V0/np.cosh(y/a)**2*np.eye(2) + Wc/np.cosh((y-shift)/a)**2*np.array([[0.0, 1.0], [1.0, 0.0]])
x2, H2, e2 = dvr(coupled, two, x0, length, dx)
print(f"two channels: gap {gap} Eh, coupling {Wc} Eh sech^2((x-{shift} bohr)/a)")
for E in (0.010, 0.020):
    S, no, psi = scattering(coupled, two, E)
    NS, p, Nflux = check_flux_formula(S, no, psi)
    G = green(H2, e2, E); Ne = n_abc(G, e2, (x2 > 0.05).astype(float))
    pe = eigen_probabilities(G, e2, x2)
    assert abs(Ne/NS - 1) < 2e-5 and np.allclose(pe[:no], p[::-1], atol=1e-5) and pe[no] < 1e-8
    assert pe[0] <= 1 + 1e-12
    print(f"  E = {E:.3f} Eh, open {no}: N ODE {NS:.6f}, flux {Nflux:.6f}, N_eps {Ne:.6f}")
    print("    p_k ODE", np.round(p[::-1], 6), "DVR", np.round(pe[:no], 6))
print("all good")
```

Output:

```
random 9x9, [eps,h]=0 : flux trace 1.71806990, 4tr 1.71806990
random 9x9, [eps,h]!=0: flux trace 2.32359495, 4tr 4.63165899
m = 1000 me, a = 0.75 bohr, V0 = 0.015 Eh = 0.4082 eV
2 m V0 a^2 = 16.8750, lambda = 4.077377
absorber: x0 = 6.0 bohr, length = 12.0 bohr, eta = 0.02 Eh
grid: dx = 0.1 bohr, points = 359, V(x0) = 6.75e-09 Eh
E = 0.005 Eh = 0.1361 eV: k = 3.16228 1/bohr, ka = 2.37171
  N closed form 2.2163733e-05, |S_pr|^2 ODE 2.2163734e-05
  N flux matrix 2.2163734e-05, N_eps DVR 2.2163678e-05
  N_eps/N-1 = -2.5e-06, |rho| = 7.4e-07, 2nd eigenvalue 2e-13
E = 0.010 Eh = 0.2721 eV: k = 4.47214 1/bohr, ka = 3.35410
  N closed form 1.0514097e-02, |S_pr|^2 ODE 1.0514097e-02
  N flux matrix 1.0514097e-02, N_eps DVR 1.0514100e-02
  N_eps/N-1 = 3.0e-07, |rho| = 8.6e-08, 2nd eigenvalue 2e-13
E = 0.015 Eh = 0.4082 eV: k = 5.47723 1/bohr, ka = 4.10792
  N closed form 5.4782947e-01, |S_pr|^2 ODE 5.4782947e-01
  N flux matrix 5.4782947e-01, N_eps DVR 5.4782956e-01
  N_eps/N-1 = 1.7e-07, |rho| = 9.5e-08, 2nd eigenvalue 2e-13
E = 0.020 Eh = 0.5442 eV: k = 6.32456 1/bohr, ka = 4.74342
  N closed form 9.8500385e-01, |S_pr|^2 ODE 9.8500385e-01
  N flux matrix 9.8500385e-01, N_eps DVR 9.8500404e-01
  N_eps/N-1 = 1.9e-07, |rho| = 4.7e-07, 2nd eigenvalue 2e-13
details at E = 0.01 Eh
  t = 0.076506-0.068271j, r = -0.662302-0.742187j
  2pi F: F11 = 0.010514, F22 = -0.010514, F12 = -0.000000-0.101998j
  eigenvalues of 2pi F: -0.102538, 0.102538
  s = 0.05 bohr: Re tr CGCG = -4.0416377, tr CG+CG = -4.0521518
  surface inside absorber, s = 10.05 bohr: trace = 0.173507
short absorber: length 2 bohr, dx = 0.05 bohr, same eta
  x0 6.0: N_eps 0.009439, formula 0.009439, err -0.1022, 4Re(r rho) -0.1034
  x0 6.1: N_eps 0.010862, formula 0.010862, err +0.0331, 4Re(r rho) +0.0393
  x0 6.2: N_eps 0.012232, formula 0.012232, err +0.1634, 4Re(r rho) +0.1527
  x0 6.3: N_eps 0.012220, formula 0.012220, err +0.1623, 4Re(r rho) +0.1518
  x0 6.4: N_eps 0.010840, formula 0.010840, err +0.0310, 4Re(r rho) +0.0374
  x0 6.5: N_eps 0.009425, formula 0.009425, err -0.1036, 4Re(r rho) -0.1050
  x0 6.6: N_eps 0.008879, formula 0.008879, err -0.1555, 4Re(r rho) -0.1688
  |rho| = 0.04243, |rho|^2 = 0.001800, largest |err| = 0.1634
two channels: gap 0.012 Eh, coupling 0.004 Eh sech^2((x-0.5 bohr)/a)
  E = 0.010 Eh, open 1: N ODE 0.019218, flux 0.019218, N_eps 0.019218
    p_k ODE [0.019218] DVR [0.019218]
  E = 0.020 Eh, open 2: N ODE 0.989194, flux 0.989194, N_eps 0.989195
    p_k ODE [9.88648e-01 5.47000e-04] DVR [9.88648e-01 5.47000e-04]
all good
```
